**Marcus inversion for an oxide trap**

For equal harmonic curvatures in the normal regime, the program infers the reorganisation energy \(L=(\sqrt{E_c}+\sqrt{E_e})^2=1.96\) eV and the uphill capture energy \(D=E_c-E_e=0.28\) eV. Here \(E_c=0.64\) eV and \(E_e=0.36\) eV are the capture and emission barriers at one bias. It asserts that numerical curve crossings and a constrained three-mode minimisation return these barriers. A symbolic solution finds one further root, \(L=0.04\) eV with the same \(D\), which lies in the inverted regime. Franck–Condon sums are asserted to agree with the classical rates within 2 per cent at a thermal energy of 0.20 eV; the output shows a difference of 0.3 per cent. Between 300 and 400 K the quantum Arrhenius slopes would be read as \(L=1.69\) eV. Pairing capture at stress bias with emission at read bias gives 1.62 eV from the oxide drop alone, or 1.50 eV with a channel shift estimated for one subband at zero temperature. The device parameters are rough typical values.

## Program and output

```python
"""Infer Marcus parameters of an oxide trap from its two classical barriers.

Result under test, for equal curvatures and |D| < L:
    D = Ec - Ee,    L = (sqrt(Ec) + sqrt(Ee))**2
Ec, Ee : capture and emission barriers at one bias (eV)
L      : reorganisation energy (eV)
D      : relaxed filled energy minus relaxed empty energy (eV);
         the empty state includes its electron at the Fermi level.
Positive D means that capture is uphill.
Device and material parameters are rough typical values for an electron
trap in hafnia behind a thin silicon dioxide layer on silicon.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize
from scipy.special import ai_zeros, expit

EV = const.e
KB = const.k / EV                              # eV/K
HBAR2_OVER_ME = const.hbar**2 / const.m_e / EV * 1e18   # eV nm^2


def infer(capture, emission):
    """Normal-regime inversion: returns L and D."""
    return (np.sqrt(capture) + np.sqrt(emission))**2, capture - emission


def crossing(lam, delta, curvature_ratio=1.0, upper=1.0):
    """Locate the crossing numerically; the filled minimum is at y = 1.

    lam is the relaxation energy on the empty surface and
    curvature_ratio is k_empty/k_filled.
    """
    def empty(y):
        return lam * y**2

    def filled(y):
        return delta + lam / curvature_ratio * (y - 1)**2

    y = brentq(lambda q: filled(q) - empty(q), 0.0, upper, xtol=1e-14)
    return y, empty(y), filled(y) - delta


# ---------- inversion and its uniqueness ----------
Ec, Ee = 0.64, 0.36
L, D = infer(Ec, Ee)
y_cross, Ec_back, Ee_back = crossing(L, D)
assert np.allclose([Ec_back, Ee_back], [Ec, Ee], atol=1e-10)
assert abs(D) < L and 0 < y_cross < 1
for lam, delta in [(0.7, -0.5), (1.3, 0.0), (2.8, 1.9), (3.1, -1.2)]:
    _, bc, be = crossing(lam, delta)
    assert np.allclose(infer(bc, be), [lam, delta], atol=1e-9)

ls = sp.symbols("lam", positive=True)
ds = sp.symbols("delta", real=True)
ec_s, ee_s = sp.Rational(16, 25), sp.Rational(9, 25)
roots = sp.solve([(ls + ds)**2 - 4 * ls * ec_s,
                  (ls - ds)**2 - 4 * ls * ee_s], [ls, ds], dict=True)
pairs = sorted((float(r[ls]), float(r[ds])) for r in roots)
assert len(pairs) == 2
assert np.allclose(pairs[1], [L, D])
L_other, D_other = pairs[0]
assert abs(D_other) > L_other
y_other, bc, be = crossing(L_other, D_other, upper=10.0)
assert np.allclose([bc, be], [Ec, Ee], atol=1e-10) and y_other > 1

# Several modes: lowest point on the seam found by constrained search.
stiff = np.array([1.0, 2.5, 6.0])
shift = np.array([1.0, -0.6, 0.3])
shift *= np.sqrt(L / (0.5 * np.sum(stiff * shift**2)))


def empty_many(x):
    return 0.5 * np.sum(stiff * x**2)


def filled_many(x):
    return D + 0.5 * np.sum(stiff * (x - shift)**2)


seam = minimize(empty_many, 0.3 * shift + 0.1, method="SLSQP",
                constraints={"type": "eq",
                             "fun": lambda x: filled_many(x) - empty_many(x)},
                options={"ftol": 1e-13, "maxiter": 500})
assert seam.success
assert abs(seam.fun - Ec) < 1e-5
assert abs(filled_many(seam.x) - D - Ee) < 1e-5

# ---------- sensitivity to barrier errors ----------
sens_c, sens_e = np.sqrt(L / Ec), np.sqrt(L / Ee)
h = 1e-5
assert abs((infer(Ec + h, Ee)[0] - infer(Ec - h, Ee)[0]) / (2*h) - sens_c) < 1e-6
assert abs((infer(Ec, Ee + h)[0] - infer(Ec, Ee - h)[0]) / (2*h) - sens_e) < 1e-6
barrier_error = 0.02
L_error = barrier_error * np.hypot(sens_c, sens_e)
D_error = barrier_error * np.sqrt(2)

# ---------- unequal curvatures ----------
ratio = 1.2
L_empty = (np.sqrt(Ec) + np.sqrt(ratio * Ee))**2
L_filled = L_empty / ratio
_, bc, be = crossing(L_empty, D, ratio)
assert np.allclose([bc, be], [Ec, Ee], atol=1e-10)

# ---------- quantum nuclei: displaced oscillator ----------
phonon = 0.04                                  # eV
mode_mass = 16.0                               # atomic mass units
S = L / phonon
p = int(round(D / phonon))
assert abs(p * phonon - D) < 1e-10
size, top = 700, 250
levels, vectors = eigh_tridiagonal(
    np.arange(size, dtype=float), -np.sqrt(S * np.arange(1, size)))
assert np.allclose(levels[:top], np.arange(top) - S, atol=1e-6)
overlap2 = vectors**2
# Vertical energy of the displaced ground state is L above its minimum.
assert abs(phonon * np.sum(np.arange(size) * overlap2[:, 0]) - L) < 1e-7

omega = phonon * EV / const.hbar
spring = mode_mass * const.atomic_mass * omega**2          # N/m
displacement = np.sqrt(2 * L * EV / spring) * 1e10         # angstrom
other_displacement = np.sqrt(2 * L_other * EV / spring) * 1e10


def quantum_rates(kT):
    """Thermal Franck-Condon densities (1/eV) for capture and emission."""
    n = np.arange(p, top)
    m = n - p
    norm = (1 - np.exp(-phonon / kT)) / phonon
    fc = overlap2[n, m]
    return (norm * np.sum(np.exp(-n * phonon / kT) * fc),
            norm * np.sum(np.exp(-m * phonon / kT) * fc))


def classical_rates(kT):
    """Classical thermal densities (1/eV) at the crossing."""
    return tuple(np.exp(-b / kT) / np.sqrt(4 * np.pi * L * kT)
                 for b in (Ec, Ee))


hot = 5 * phonon
hot_ratio = np.array(quantum_rates(hot)) / np.array(classical_rates(hot))
# Remaining quantum corrections are of order (phonon/kT)**2 here.
assert np.all(np.abs(hot_ratio - 1) < 0.02)

T_low, T_high, T_mid = 300.0, 400.0, 350.0


def slopes(rate_function):
    """Two-temperature Arrhenius energies (eV)."""
    low = np.log(rate_function(KB * T_low))
    high = np.log(rate_function(KB * T_high))
    return (high - low) / (1 / (KB * T_low) - 1 / (KB * T_high))


classical_slopes = slopes(classical_rates)
quantum_slopes = slopes(quantum_rates)
L_classical, D_classical = infer(*classical_slopes)
L_quantum, D_quantum = infer(*quantum_slopes)
assert np.all(quantum_slopes < classical_slopes)
assert L_quantum < L_classical < L
quantum_speedup = quantum_rates(KB * T_mid)[0] / classical_rates(KB * T_mid)[0]
assert quantum_speedup > 1

# ---------- silicon reservoir: degeneracy and energy spread ----------
k_sio2, k_hafnia, k_si = 3.9, 20.0, 11.7
field_read, field_stress = 4.0, 8.0            # MV/cm in silicon dioxide
mass_plane, mass_normal, valleys = 0.19, 0.92, 2
band_density = valleys * mass_plane / (np.pi * HBAR2_OVER_ME)  # 1/(eV nm^2)


def sheet_density(field):
    """Electrons per nm^2 if all oxide field ends on channel electrons."""
    return const.epsilon_0 * k_sio2 * field * 1e8 / EV * 1e-18


fill_read = sheet_density(field_read) / band_density
fill_stress = sheet_density(field_stress) / band_density


def chemical_potential(kT):
    return kT * np.log(np.expm1(fill_read / kT))


trap_level = chemical_potential(KB * T_mid) + D
energy = np.linspace(0.0, 2.0, 8001)


def reservoir_rates(kT):
    """Classical rates averaged over one two-dimensional subband."""
    mu = chemical_potential(kT)
    occupied = expit(-(energy - mu) / kT)
    vacant = expit((energy - mu) / kT)
    uphill = trap_level - energy
    scale = 1 / np.sqrt(4 * np.pi * L * kT)
    cap = simpson(occupied * np.exp(-(L + uphill)**2 / (4*L*kT)), x=energy)
    emi = simpson(vacant * np.exp(-(L - uphill)**2 / (4*L*kT)), x=energy)
    return scale * cap, scale * emi


for T in (T_low, T_high):
    kT = KB * T
    mu = chemical_potential(kT)
    assert abs(simpson(expit(-(energy - mu) / kT), x=energy) - fill_read) < 1e-7
    cap, emi = reservoir_rates(kT)
    assert abs(cap / emi / np.exp(-(trap_level - mu) / kT) - 1) < 1e-7
reservoir_slopes = slopes(reservoir_rates)
L_reservoir, D_reservoir = infer(*reservoir_slopes)

# ---------- bias: barriers must belong to one field ----------
t_sio2, depth_hafnia = 0.8, 0.5                # nm
hafnia_stress = field_stress * k_sio2 / k_hafnia
field_step = field_stress - field_read
oxide_shift = 0.1 * field_step * (t_sio2 + depth_hafnia * k_sio2 / k_hafnia)


def subband(field):
    """Triangular-well ground level (eV), using half the surface field."""
    slope = 0.5 * 0.1 * field * k_sio2 / k_si  # eV/nm
    return (-ai_zeros(1)[0][0]
            * (HBAR2_OVER_ME / (2 * mass_normal))**(1/3) * slope**(2/3))


channel_shift = (fill_stress - fill_read
                 + subband(field_stress) - subband(field_read))
D_stress = D - oxide_shift
_, Ec_stress, Ee_stress = crossing(L, D_stress)
assert np.allclose(infer(Ec_stress, Ee_stress), [L, D_stress], atol=1e-9)
L_mixed, D_mixed = infer(Ec_stress, Ee)
D_stress_full = D_stress - channel_shift
_, Ec_full, _ = crossing(L, D_stress_full)
L_mixed_full, D_mixed_full = infer(Ec_full, Ee)
assert L_mixed_full < L_mixed < L
occupation_read = expit(-D / (KB * T_mid))
occupation_stress = expit(-D_stress / (KB * T_mid))
assert occupation_read < 0.5 < occupation_stress

# ---------- electron tunnelling through the interfacial oxide ----------
oxide_barrier, oxide_mass = 3.1, 0.5


def log_attenuation(barrier):
    return -2 * t_sio2 * np.sqrt(2 * oxide_mass * barrier / HBAR2_OVER_ME)


attenuation = np.exp(log_attenuation(oxide_barrier))
tunnel_slope = (log_attenuation(oxide_barrier - h)
                - log_attenuation(oxide_barrier + h)) / (2 * h)
assert tunnel_slope * KB * T_mid < 0.1

# ---------- output ----------
breakdown_sio2, breakdown_hafnia = 12.0, 5.0   # rough, MV/cm
print(f"Barriers, capture / emission: {Ec:.2f} / {Ee:.2f} eV")
print(f"Square roots of barriers: {Ec**0.5:.2f} / {Ee**0.5:.2f} eV^(1/2)")
print(f"Reorganisation energy L: {L:.2f} eV = {L*EV:.3e} J")
print(f"Capture energy D (uphill): {D:.2f} eV = {D*EV:.3e} J")
print(f"Crossing x*/d: {y_cross:.4f}")
print(f"Rejected root, L / D: {L_other:.2f} / {D_other:.2f} eV")
print(f"Rejected root, crossing x*/d: {y_other:.2f}")
print(f"Sensitivity dL/dEc / dL/dEe: {sens_c:.3f} / {sens_e:.3f}")
print(f"Assumed independent barrier error: {barrier_error:.2f} eV")
print(f"Resulting error in L / D: {L_error:.3f} / {D_error:.3f} eV")
print(f"Curvature ratio empty/filled: {ratio:.1f}")
print(f"Relaxation empty / filled: {L_empty:.3f} / {L_filled:.3f} eV")
print(f"Phonon energy: {phonon:.2f} eV; mode mass: {mode_mass:.0f} u")
print(f"Huang-Rhys factor: {S:.1f}; phonons absorbed: {p}")
print(f"Displacement d: {displacement:.3f} angstrom")
print(f"Crossing position: {y_cross*displacement:.3f} angstrom")
print(f"Rejected-root displacement: {other_displacement:.3f} angstrom")
print(f"Hot test, kT: {hot:.2f} eV")
print(f"Hot quantum/classical, c / e: {hot_ratio[0]:.4f} / {hot_ratio[1]:.4f}")
print(f"Temperatures low / mid / high: {T_low:.0f} / {T_mid:.0f} / {T_high:.0f} K")
print(f"Classical slopes c / e: {classical_slopes[0]:.3f} / {classical_slopes[1]:.3f} eV")
print(f"Inferred from them L / D: {L_classical:.3f} / {D_classical:.3f} eV")
print(f"Quantum slopes c / e: {quantum_slopes[0]:.3f} / {quantum_slopes[1]:.3f} eV")
print(f"Inferred from them L / D: {L_quantum:.3f} / {D_quantum:.3f} eV")
print(f"Quantum/classical capture at mid T: {quantum_speedup:.2f}")
print(f"SiO2 field read / stress: {field_read:.1f} / {field_stress:.1f} MV/cm")
print(f"Permittivity SiO2 / HfO2 / Si: {k_sio2:.1f} / {k_hafnia:.1f} / {k_si:.1f}")
print(f"Si masses plane / normal: {mass_plane:.2f} / {mass_normal:.2f} m_e")
print(f"Silicon valleys in the one subband included: {valleys}")
print(f"Read sheet density: {sheet_density(field_read)*1e14:.2e} cm^-2")
print(f"Zero-T band filling at read: {fill_read:.3f} eV")
print(f"One-subband reservoir slopes c / e: {reservoir_slopes[0]:.3f} / {reservoir_slopes[1]:.3f} eV")
print(f"Inferred from them L / D: {L_reservoir:.3f} / {D_reservoir:.3f} eV")
print(f"SiO2 thickness / trap depth in HfO2: {t_sio2:.1f} / {depth_hafnia:.1f} nm")
print(f"Trap lowering by oxide drop: {oxide_shift:.3f} eV")
print(f"Stress D, oxide drop only: {D_stress:.3f} eV")
print(f"Stress barriers c / e: {Ec_stress:.3f} / {Ee_stress:.3f} eV")
print(f"Mixed-bias L / D: {L_mixed:.3f} / {D_mixed:.3f} eV")
print(f"Extra channel-side lowering (one subband, zero T): {channel_shift:.3f} eV")
print(f"Stress D with channel shift: {D_stress_full:.3f} eV")
print(f"Stress capture barrier with it: {Ec_full:.3f} eV")
print(f"Mixed-bias L / D with it: {L_mixed_full:.3f} / {D_mixed_full:.3f} eV")
print(f"Trap occupation at read, mid T: {occupation_read:.2e}")
print(f"Trap occupation at stress, oxide drop only, mid T: {occupation_stress:.3f}")
print(f"Tunnel barrier / mass: {oxide_barrier:.1f} eV / {oxide_mass:.1f} m_e")
print(f"Tunnelling attenuation of rate: {attenuation:.1e}")
print(f"Its logarithmic energy slope: {tunnel_slope:.2f} eV^-1")
print(f"Inverse thermal energy at mid T: {1/(KB*T_mid):.1f} eV^-1")
print(f"HfO2 stress field: {hafnia_stress:.2f} MV/cm")
print(f"Rough breakdown SiO2 / HfO2: {breakdown_sio2:.0f} / {breakdown_hafnia:.0f} MV/cm")
print(f"Stress/breakdown SiO2 / HfO2: {field_stress/breakdown_sio2:.2f} / {hafnia_stress/breakdown_hafnia:.2f}")
assert field_stress < breakdown_sio2 and hafnia_stress < breakdown_hafnia
print("every check passed")
```

Running it gives:

```
Barriers, capture / emission: 0.64 / 0.36 eV
Square roots of barriers: 0.80 / 0.60 eV^(1/2)
Reorganisation energy L: 1.96 eV = 3.140e-19 J
Capture energy D (uphill): 0.28 eV = 4.486e-20 J
Crossing x*/d: 0.5714
Rejected root, L / D: 0.04 / 0.28 eV
Rejected root, crossing x*/d: 4.00
Sensitivity dL/dEc / dL/dEe: 1.750 / 2.333
Assumed independent barrier error: 0.02 eV
Resulting error in L / D: 0.058 / 0.028 eV
Curvature ratio empty/filled: 1.2
Relaxation empty / filled: 2.124 / 1.770 eV
Phonon energy: 0.04 eV; mode mass: 16 u
Huang-Rhys factor: 49.0; phonons absorbed: 7
Displacement d: 0.800 angstrom
Crossing position: 0.457 angstrom
Rejected-root displacement: 0.114 angstrom
Hot test, kT: 0.20 eV
Hot quantum/classical, c / e: 1.0030 / 1.0030
Temperatures low / mid / high: 300 / 350 / 400 K
Classical slopes c / e: 0.625 / 0.345 eV
Inferred from them L / D: 1.899 / 0.280 eV
Quantum slopes c / e: 0.573 / 0.293 eV
Inferred from them L / D: 1.686 / 0.280 eV
Quantum/classical capture at mid T: 1.79
SiO2 field read / stress: 4.0 / 8.0 MV/cm
Permittivity SiO2 / HfO2 / Si: 3.9 / 20.0 / 11.7
Si masses plane / normal: 0.19 / 0.92 m_e
Silicon valleys in the one subband included: 2
Read sheet density: 8.62e+12 cm^-2
Zero-T band filling at read: 0.054 eV
One-subband reservoir slopes c / e: 0.637 / 0.373 eV
Inferred from them L / D: 1.983 / 0.264 eV
SiO2 thickness / trap depth in HfO2: 0.8 / 0.5 nm
Trap lowering by oxide drop: 0.359 eV
Stress D, oxide drop only: -0.079 eV
Stress barriers c / e: 0.451 / 0.530 eV
Mixed-bias L / D: 1.617 / 0.091 eV
Extra channel-side lowering (one subband, zero T): 0.132 eV
Stress D with channel shift: -0.211 eV
Stress capture barrier with it: 0.390 eV
Mixed-bias L / D with it: 1.499 / 0.030 eV
Trap occupation at read, mid T: 9.29e-05
Trap occupation at stress, oxide drop only, mid T: 0.932
Tunnel barrier / mass: 3.1 eV / 0.5 m_e
Tunnelling attenuation of rate: 3.7e-05
Its logarithmic energy slope: 1.65 eV^-1
Inverse thermal energy at mid T: 33.2 eV^-1
HfO2 stress field: 1.56 MV/cm
Rough breakdown SiO2 / HfO2: 12 / 5 MV/cm
Stress/breakdown SiO2 / HfO2: 0.67 / 0.31
every check passed
```
